## Diffraction-based overlay from biased grating pairs

Two gratings of equal pitch, one in each of two patterned layers, are stacked. Their relative displacement $x$ can make the intensities of the two first diffraction orders unequal. This section derives the intensity difference from the wave equation, shows how two pads with opposite design offsets yield the overlay, and finds the error caused by an asymmetric bottom grating.

### Geometry, conventions and premises

The $X$ axis runs across the grating lines, the $z$ axis points out of the wafer, and fields vary as $e^{-i\omega t}$. The bottom grating is etched in polysilicon. A homogeneous film fills its trenches and carries the top grating, which consists of resist lines. Both have pitch $P$, and $\kappa = 2\pi/P$.

The displacement $x$ is positive when the top grating lies towards $+X$ relative to the bottom grating. The overlay $OV$ is the part of $x$ that the design did not intend. A pad drawn with a design offset $+d$ or $-d$, called its bias, has $x = OV + d$ or $x = OV - d$.

The premises are:

1. Light of vacuum wavelength $\lambda < P$ arrives from air at normal incidence, with its electric field parallel to the lines. All materials are nonmagnetic and passive.
2. The gratings occupy separate height intervals and extend over many periods, so they are treated as infinite.
3. Amplitudes in the first orders are kept to first order in the lateral modulation of the permittivity. Each contributing wave has therefore been diffracted once, by one of the two gratings.
4. The two pads have the same films and line profiles and differ in $x$ alone.

### Amplitudes of the first orders

Write the relative permittivity as $\bar\varepsilon(z) + \Delta\varepsilon(X,z)$, where $\bar\varepsilon$ is the average over one period. Since the gratings occupy separate height intervals, a lateral shift of one grating leaves $\bar\varepsilon$ unchanged. With $k_0 = 2\pi/\lambda$, the field along the lines obeys

$$\nabla^2 E + k_0^2(\bar\varepsilon + \Delta\varepsilon)E = 0 .$$

Let $E_0(z)$ be the solution for $\Delta\varepsilon = 0$. It depends on $z$ alone because incidence is normal. To first order in $\Delta\varepsilon$, the additional field $E_1$ satisfies

$$\nabla^2 E_1 + k_0^2\bar\varepsilon\,E_1 = -k_0^2\,\Delta\varepsilon\,E_0 .$$

Expand $\Delta\varepsilon = \sum_m g_m(z)e^{im\kappa X}$ and $E_1 = \sum_m u_m(z)e^{im\kappa X}$. Each order then separates:

$$u_m'' + \left(k_0^2\bar\varepsilon - m^2\kappa^2\right)u_m = -k_0^2 E_0\,g_m .$$

For $m = \pm1$ the wave in air has the vertical wavenumber $k_z = \sqrt{k_0^2-\kappa^2}$, which is real because $\lambda < P$.

The outgoing solution is unique. To see this, take the difference $v$ of two such solutions, which obeys the equation without its source. Then

$$\frac{d}{dz}\,\mathrm{Im}(v^*v') = -k_0^2\,\mathrm{Im}(\bar\varepsilon)\,|v|^2 \le 0 .$$

An outgoing wave has $\mathrm{Im}(v^*v') = k_z|v|^2 \ge 0$ in air and $\mathrm{Im}(v^*v') \le 0$ in the substrate. Since the quantity cannot increase upwards, $v$ vanishes in air, and so does $v'$. The differential equation then gives $v = 0$ throughout.

The outgoing amplitude $a_m$ in air is therefore a linear functional of $g_m$. The equation contains $m^2$, so the functional is the same for $m=+1$ and $m=-1$:

$$a_{\pm1} = \mathcal L[g_{\pm1}] .$$

Reflections within the averaged stack are contained in $\mathcal L$.

Now let both gratings be mirror symmetric about their line centres, and put the origin of $X$ at a line centre of the bottom grating. Its coefficients for $m=\pm1$ are equal, and it contributes the same amplitude $B$ to both orders. The top grating would do likewise, with an amplitude $T$, if it were centred at the origin. Shifting a function by $x$ replaces $e^{im\kappa X}$ by $e^{im\kappa(X-x)}$ and so multiplies its coefficient by $e^{-im\kappa x}$. With $\varphi = \kappa x$,

$$a_{\pm1} = T e^{\mp i\varphi} + B .$$

### The intensity difference

Define $I(\pm1) = |a_{\pm1}|^2$ for unit incident amplitude. The conversion to diffracted power has the same factor for both orders, because both leave with the same $k_z$.

Let $\psi$ be the phase of $T$ minus the phase of $B$. Then

$$I(\pm1) = |T|^2 + |B|^2 + 2|T||B|\cos(\psi \mp \varphi).$$

The first two terms cancel in the difference. The identity $\cos(\psi-\varphi)-\cos(\psi+\varphi) = 2\sin\psi\sin\varphi$ gives

$$A \equiv I(+1)-I(-1) = K\sin\frac{2\pi x}{P},\qquad K = 4|T||B|\sin\psi .$$

The sensitivity $K$ requires a phase difference between the two contributions: it vanishes when $\psi$ is a multiple of $\pi$. For given $|T|$ and $|B|$, its magnitude is largest at $\psi=\pm\pi/2$.

### Eliminating the sensitivity with two biases

One pad gives one equation for two unknowns, $K$ and $OV$. Two pads supply the second equation. From here on, let $\varphi = \kappa\,OV$ and $\delta = \kappa d$. The readings are

$$A_\pm = K\sin(\varphi\pm\delta).$$

The addition theorem gives half their sum and half their difference:

$$\frac{A_+ + A_-}{2} = K\sin\varphi\cos\delta,\qquad \frac{A_+ - A_-}{2} = K\cos\varphi\sin\delta .$$

Provided $K$, $\cos\varphi$, $\sin\delta$ and $\cos\delta$ are nonzero, division cancels $K$:

$$\boxed{\tan\frac{2\pi\,OV}{P} = \tan\frac{2\pi d}{P}\;\frac{A_+ + A_-}{A_+ - A_-}}$$

A common scale factor in the readings, or a reversal of the sign of $K$, leaves the ratio unchanged. The tangent has period $\pi$, so the equation fixes $OV$ up to multiples of $P/2$. The principal value of the arctangent is the correct one if $|OV| < P/4$.

### An asymmetric bottom grating

Let each polysilicon line be homogeneous, with a horizontal cross-section at each height that is a single strip. Its asymmetry is then described by the strip midpoint $s(z)$, measured from the reference position that defines $OV$. The shift rule, applied at each height, changes the bottom coefficients from $g(z)$ to $g(z)e^{\mp i\kappa s(z)}$. To first order in $\kappa s$, and with $B=\mathcal L[g]\ne0$, the bottom amplitudes become

$$B_{\pm1} = B(1\pm\eta),\qquad \eta = -i\kappa\bar s,\qquad \bar s = \frac{\mathcal L[g s]}{\mathcal L[g]} .$$

The weighted mean midpoint $\bar s = s_r + i s_i$ can be complex, because contributions from different heights reach the air with different phases. If $s$ is the same at all heights, $\bar s = s$ is real. Write $\eta=\rho+i\sigma$, so that

$$\rho = \kappa s_i,\qquad \sigma = -\kappa s_r .$$

For a pad with total phase $\theta = \kappa x$, the order intensities are

$$I(\pm1) = |T|^2 + |B|^2|1\pm\eta|^2 + 2|T||B|\left[(1\pm\rho)\cos(\psi\mp\theta) \pm \sigma\sin(\psi\mp\theta)\right].$$

Their difference has three parts. First, $|1+\eta|^2-|1-\eta|^2 = 4\rho$ produces a constant. Second, the symmetric interference term is the $K\sin\theta$ found before. Third, the sums $\cos(\psi-\theta)+\cos(\psi+\theta) = 2\cos\psi\cos\theta$ and $\sin(\psi-\theta)+\sin(\psi+\theta) = 2\sin\psi\cos\theta$ produce a cosine. Hence

$$A = A_0 + K\sin\theta + C\cos\theta,$$

$$A_0 = 4|B|^2\rho,\qquad C = 4|T||B|(\rho\cos\psi+\sigma\sin\psi).$$

The asymmetry therefore adds an offset $A_0$ and also shifts the phase of the interference signal.

### Error of the overlay reading

Insert the readings of the two pads, $\theta=\varphi\pm\delta$, into the boxed formula. Half the sum and half the difference are now

$$\frac{A_+ + A_-}{2} = A_0 + \cos\delta\,(K\sin\varphi + C\cos\varphi),$$

$$\frac{A_+ - A_-}{2} = \sin\delta\,(K\cos\varphi - C\sin\varphi).$$

Define $\gamma=\arctan(C/K)$. Then

$$K\sin\varphi+C\cos\varphi = \frac{K\sin(\varphi+\gamma)}{\cos\gamma},\qquad K\cos\varphi-C\sin\varphi = \frac{K\cos(\varphi+\gamma)}{\cos\gamma}.$$

The phase $\varphi_m = \kappa\,OV_m$ returned by the formula consequently obeys

$$\tan\varphi_m = \tan(\varphi+\gamma) + \frac{A_0\cos\gamma}{K\cos\delta\,\cos(\varphi+\gamma)} .$$

If $A_0=0$, the reading is shifted by $\gamma P/2\pi$, on the branch where $|\varphi+\gamma|<\pi/2$. For small $A_0/K$ and $C/K$, expand to first order. Since $\gamma\approx C/K$ and $d(\arctan y)/dy = \cos^2\varphi$ at $y=\tan\varphi$,

$$\boxed{OV_m-OV \approx \frac{P}{2\pi}\left[\frac{A_0}{K}\,\frac{\cos\varphi}{\cos\delta} + \frac{C}{K}\right]}$$

The offset term approaches $A_0P/(2\pi K)$ when $|\varphi|$ and $|\delta|$ are small. The total error has this simple form if the phase term $C$ vanishes as well.

Substituting the coefficients expresses the error through the line profile:

$$OV_m-OV \approx \frac{|B|}{|T|}\frac{s_i}{\sin\psi}\frac{\cos\varphi}{\cos\delta} + s_i\cot\psi - s_r .$$

The last term has a direct check. Moving the whole bottom grating by a real distance $s_r$ towards $+X$ reduces the relative displacement by $s_r$, as the formula states.

The two readings do not reveal the asymmetry. For any $A_+$ and $A_-$, the symmetric model can be satisfied by choosing $K'$ and $\varphi_m$ such that

$$K'\sin\varphi_m = \frac{A_++A_-}{2\cos\delta},\qquad K'\cos\varphi_m = \frac{A_+-A_-}{2\sin\delta}.$$

Separating overlay from asymmetry therefore needs information beyond these two differences.

### Numerical illustration: resist on etched polysilicon

The pads have pitch 600 nm and biases of plus and minus 20 nm. The remaining parameters describe a model stack and are assumed:

- wavelength 500 nm and true overlay 5 nm;
- amplitudes $|T|$ = 0.05 and $|B|$ = 0.1, relative to the incident amplitude;
- phase difference $\psi$ = 45 degrees;
- weighted midpoint components $s_r$ = 0.4 nm and $s_i$ = 1 nm.

The wavelength is smaller than the pitch, so the first orders propagate in air, at 56.4 degrees from the normal. The bias phase is $\delta$ = 0.2094 rad and the overlay phase is $\varphi$ = 0.05236 rad.

The asymmetry parameters are $\rho$ = 0.0105 and $\sigma$ = −0.00419. The signal coefficients, in units of the squared incident amplitude, follow as

| Coefficient | Value |
|---|---:|
| $K$ | 0.01414 |
| $A_0$ | 4.189 × 10⁻⁴ |
| $C$ | 8.886 × 10⁻⁵ |

The corresponding readings, in the same units, are

| Pad | $x$ (nm) | $A$ |
|---|---:|---:|
| $+d$ | 25.0 | 0.004165 |
| $-d$ | −15.0 | −0.001706 |

Their sum is 0.002459 and their difference 0.005871. The two-bias formula gives

$$\tan\varphi_m = \tan\delta\;\frac{A_++A_-}{A_+-A_-},$$

with the value 0.08904. The reported overlay is thus $OV_m$ = 8.48 nm, an error of 3.48 nm from the assumed true value.

The first-order formula separates this error into its sources. The offset contributes 2.89 nm and the phase term 0.600 nm, together 3.49 nm. The simple estimate $A_0P/(2\pi K)$ of the offset contribution is 2.83 nm. With a symmetric bottom grating, $\eta=0$, the same calculation returns 5.00 nm, the assumed overlay of this model stack.